# Anisotropic dielectric tensors from band sums that cut degenerate levels: test program

```python
# Result under test (Hartree atomic units). A d-fold level at k carrying an irreducible
# representation D of the little group has an invariant projector P, while a projector Pm on
# m of its states (0<m<d) is never invariant; its group average is (m/d)P. Hence
# eps_ab = delta_ab + 16 pi/(Omega Nk) sum_k T_ab(k),
# T_ab = sum_c Re <v|p_a|c><c|p_b|v>/(Ec-Ev)^3, cut at N bands, depends on the rotation
# inside the cut level. Model: simple cubic lattice a, well -V0 exp(-r^2/2s^2) per cell,
# plane waves up to Ecut, one filled band v. Wave vectors K are integers in units b/L, b=2pi/a.
import itertools
import numpy as np
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
a, V0, s, Ecut = 6.0, 2.0, 1.5, 5.0
b, Om, TOL = 2*np.pi/a, a**3, 1e-9
PRE = 16*np.pi/Om
rng = np.random.default_rng(7)
NN = np.array(list(itertools.product(range(-5, 6), repeat=3)))
RS = [np.eye(3, dtype=int)[list(p)]*np.array(sg)[:, None]
      for p in itertools.permutations(range(3)) for sg in itertools.product((1, -1), repeat=3)]

def vg(g2, v0=V0): return -v0*(2*np.pi*s*s)**1.5/Om*np.exp(-g2*s*s/2)
def basis(k, L):
    K = np.array(k) + L*NN
    return K[0.5*(b/L)**2*(K**2).sum(1) <= Ecut]
def ham(K, L, v0=V0):
    n2 = (K**2).sum(1)
    return vg((n2[:, None] + n2[None] - 2*K@K.T)*(b/L)**2, v0) + np.diag(0.5*n2*(b/L)**2)
def solve(k, L):
    K = basis(k, L)
    E, C = np.linalg.eigh(ham(K, L))
    return K, E, C
def mapping(Kfrom, Kto):
    idx = {tuple(x): i for i, x in enumerate(Kto)}
    U = np.zeros((len(Kto), len(Kfrom)))
    for i, x in enumerate(Kfrom):
        if tuple(x) in idx: U[idx[tuple(x)], i] = 1
    return U
def uop(R, K, Kto): return mapping(K@R.T, Kto)
def little(k, L): return [R for R in RS if not ((R@np.array(k) - np.array(k)) % L).any()]
def levels(E):
    e = [0] + [i for i in range(1, len(E)) if E[i] - E[i-1] > TOL] + [len(E)]
    return list(zip(e[:-1], e[1:]))
def cut_level(E, N):
    return next(((i, j) for i, j in levels(E) if i < N < j), None)
def haar(d):
    Q, R = np.linalg.qr(rng.normal(size=(d, d)) + 1j*rng.normal(size=(d, d)))
    return Q*(np.diag(R)/abs(np.diag(R)))
def rotate(E, C):
    C = C.astype(complex)
    for i, j in levels(E):
        if i < 15: C[:, i:j] = C[:, i:j]@haar(j - i)
    return C
def pmat(K, L, v, S): return (K.T*(b/L)*v)@S.conj()      # [alpha,c] = <c|p_alpha|v>
def tens(K, L, v, S, dE, w=1.0):
    A = pmat(K, L, v, S)
    return ((A.conj()*(w/dE**3))@A.T).real
def T(K, L, E, C, N, mode="sharp"):
    w = (np.arange(len(E)) < N)*1.0
    cl = cut_level(E, N)
    if cl and mode == "frac": w[cl[0]:cl[1]] = (N - cl[0])/(cl[1] - cl[0])
    if cl and mode == "ext": w[cl[0]:cl[1]] = 1.0
    n = min(len(E), N + 8)
    return tens(K, L, C[:, 0], C[:, 1:n], E[1:n] - E[0], w[1:n])
def charnorm(Ds): return np.mean([abs(np.trace(D))**2 for D in Ds])
def commutant(Ds):
    I = np.eye(len(Ds[0]))
    sv = np.linalg.svd(np.vstack([np.kron(D, I) - np.kron(I, D.T) for D in Ds]), compute_uv=False)
    return int((sv < 1e-8).sum())
def show(lab, M):
    print(lab, "xx yy zz xy xz yz =", " ".join("%.5f" % M[i, j] for i, j in
          ((0, 0), (1, 1), (2, 2), (0, 1), (0, 2), (1, 2))))

print("a=%.1f bohr V0=%.1f Ha sigma=%.1f bohr Ecut=%.1f Ha Omega=%.1f bohr^3" % (a, V0, s, Ecut, Om))
print("16 pi/Omega = %.6f bohr^-3, b = %.6f bohr^-1" % (PRE, b))
# Fourier components against an FFT of the periodized well
x = np.arange(24)*a/24
g1 = sum(np.exp(-(x - a*i)**2/(2*s*s)) for i in range(-2, 4))
F = np.fft.fftn(-V0*g1[:, None, None]*g1[None, :, None]*g1[None, None, :]).real/24**3
for n in ((0, 0, 0), (1, 0, 0), (1, 1, 0), (2, 1, 1)):
    assert abs(F[n] - vg(b*b*np.dot(n, n))) < 1e-10
print("V(000), V(100), V(110) = %.5f %.5f %.5f Ha" % (vg(0), vg(b*b), vg(2*b*b)))

# Gamma point: symmetry, projectors, Schur
L = 4
K, E, C = solve((0, 0, 0), L)
H = ham(K, L)
US = [uop(R, K, K) for R in RS]
assert max(abs(U@H - H@U).max() for U in US) < 1e-12
i0 = next(i for i, j in levels(E) if j - i == 3 and abs(pmat(K, L, C[:, 0], C[:, i:j])).max() > 1e-6)
C3 = C[:, i0:i0+3]
dE = E[i0] - E[0]
Ds = [C3.T@U@C3 for U in US]
assert max(abs(np.trace(D) - np.trace(R)) for D, R in zip(Ds, RS)) < 1e-9
assert abs(charnorm(Ds) - 1) < 1e-9 and commutant(Ds) == 1
P = C3@C3.T
assert max(abs(U@P@U.T - P).max() for U in US) < 1e-10
print("plane waves at Gamma:", len(K))
print("Gamma levels (Ha, dim):", " ".join("%.5f(%d)" % (E[i], j-i) for i, j in levels(E)[:5]))
print("T1u = bands %d-%d, Ec-Ev = %.5f Ha = %.4f eV" % (i0+1, i0+3, dE, dE*EV))
print("T1u character norm %.6f, commutant dimension %d" % (charnorm(Ds), commutant(Ds)))
Tfull = tens(K, L, C[:, 0], C3, dE)
t = Tfull[0, 0]
assert abs(Tfull - t*np.eye(3)).max() < 1e-9*t
print("|<x|p_x|v>|^2 = %.6f bohr^-2, t = %.5f bohr^-2 Ha^-3" % (t*dE**3, t))
for m in (1, 2):
    S = (C3@haar(3))[:, :m]
    Pm = S@S.conj().T
    viol = max(np.linalg.norm(U@Pm@U.T - Pm, 2) for U in US)
    assert viol > 0.3
    assert abs(sum(U@Pm@U.T for U in US)/48 - m/3*P).max() < 1e-10
    assert abs(np.trace(tens(K, L, C[:, 0], S, dE)) - m*t) < 1e-9*t
    Ws = [haar(3)[:, :m] for _ in range(3000)]   # Monte Carlo error about 0.005
    assert abs(sum(W@W.conj().T for W in Ws)/3000 - m/3*np.eye(3)).max() < 0.03
    print("m=%d: max_R ||U Pm U+ - Pm|| = %.4f" % (m, viol))
# closed form, with x,y,z partners built by group projection (no use of p)
seed = P@rng.normal(size=len(K))
B = np.array([sum(R[al, 0]*(U@seed) for R, U in zip(RS, US)) for al in range(3)]).T
B /= np.linalg.norm(B[:, 0])
assert abs(B.T@B - np.eye(3)).max() < 1e-9
for lab, u in (("u=(1,2,2)/3", np.array([1, 2, 2])/3), ("u=(1,i,0)/sqrt2", np.array([1, 1j, 0])/2**.5)):
    Tu = tens(K, L, C[:, 0], (B@u)[:, None], dE)
    assert abs(Tu - t*np.outer(u, u.conj()).real).max() < 1e-9*t
    show("T/t " + lab, Tu/t)
# directional limits
for n in ((1, 0, 0), (1, 1, 1)):
    Kd, Ed, Cd = solve(n, 1000)
    e = Ed[i0:i0+3]
    sing = 2 if e[1] - e[0] < 1e-10 else 0
    assert (sing == 2 or e[2] - e[1] < 1e-10) and e[2] - e[0] > 1e-8
    Tn = tens(Kd, 1000, Cd[:, 0], Cd[:, [i0+sing]], e[sing] - Ed[0])
    assert abs(Tn - t*np.outer(n, n)/np.dot(n, n)).max() < 1e-3*t
    show("T/t singlet, k=0.001 b*%s, band %d" % (str(n), i0+sing+1), Tn/t)
    if n == (1, 0, 0): m = 2 if sing == 0 else 1
N = i0 + m
print("truncation N = %d bands, m = %d of d = 3 at Gamma" % (N, m))
# the eigensolver's own choice under reordering of the basis
vals = []
for _ in range(4):
    Kp = K[rng.permutation(len(K))]
    Ep, Cp = np.linalg.eigh(ham(Kp, L))
    assert abs(Ep - E).max() < 1e-11
    vals.append(T(Kp, L, Ep, Cp, N)[0, 0]/t)
assert np.ptp(vals) > 1e-2
print("eigh, 4 basis orderings, T_xx/t =", " ".join("%.4f" % v for v in vals))

# accidental degeneracy: empty-lattice six-fold shell
C0 = np.linalg.eigh(ham(K, L, 0.0))[1][:, 1:7]
D0 = [C0.T@U@C0 for U in US]
assert abs(charnorm(D0) - 3) < 1e-9 and commutant(D0) == 3
sv = ((K**2).sum(1) == L*L)/6**.5
assert max(abs(np.outer(U@sv, U@sv) - np.outer(sv, sv)).max() for U in US) < 1e-12
av = []
for _ in range(2):
    W = haar(6)[:, :2]
    av.append(sum(D@W@W.conj().T@D.T for D in D0)/48)
assert abs(av[0] - av[1]).max() > 1e-3 and abs(av[0] - np.eye(6)/3).max() > 1e-3
print("empty lattice shell: character norm %.4f, commutant %d" % (charnorm(D0), commutant(D0)))
print("  averaged P2 eigenvalues:", " ".join("%.4f" % v for v in np.linalg.eigvalsh(av[0])))

# chi0(q) against the energy of a perturbed 4x1x1 supercell
q = np.array([1, 0, 0])
sol = [solve((j, 0, 0), 4) for j in range(4)]
def chiterm(E1, C1, E2, C2, S):
    M = abs(C2.T@S@C1)**2
    return 2*((M[1:, 0]/(E1[0] - E2[1:])).sum() + (M[0, 1:]/(E2[0] - E1[1:])).sum())
chi = sum(chiterm(*sol[j][1:], *sol[(j+1) % 4][1:], mapping(sol[j][0] + q, sol[(j+1) % 4][0]))
          for j in range(4))/(4*Om)
Ks = np.vstack([z[0] for z in sol])
Hs = ham(Ks, 4)*((Ks[:, 0][:, None] - Ks[:, 0][None]) % 4 == 0)
Sh = mapping(Ks + q, Ks)
lam = 1e-3
e2 = 2*(np.linalg.eigvalsh(Hs + lam*(Sh + Sh.T))[:4].sum() - np.linalg.eigvalsh(Hs)[:4].sum())
assert abs(e2/(lam**2*4*Om)/chi - 1) < 1e-3
print("chi0(q=b/4): sum %.6e, supercell %.6e bohr^-3 Ha^-1" % (chi, e2/(lam**2*4*Om)))
# small-q limit and covariance at a generic k
Lg, kg, qs = 10000, np.array([1300, 2700, 3900]), np.array([1, 2, 2])
Kg, Eg, Cg = solve(kg, Lg)
E2, C2 = np.linalg.eigh(ham(Kg + qs, Lg))
lhs = -4*np.pi*chiterm(Eg, Cg, E2, C2, np.eye(len(Kg)))/(9*(b/Lg)**2)
rhs = 16*np.pi*qs@T(Kg, Lg, Eg, Cg, len(Eg))@qs/9
assert abs(lhs/rhs - 1) < 5e-3
print("small-q head / momentum formula = %.5f" % (lhs/rhs))
Tg = T(Kg, Lg, Eg, Cg, N)
for R in RS[::5]:
    Kr, Er, Cr = solve(R@kg, Lg)
    assert abs(T(Kr, Lg, Er, rotate(Er, Cr), N) - R@Tg@R.T).max() < 1e-8
TG = T(K, L, E, rotate(E, C), N)
assert max(abs(R@TG@R.T - TG).max() for R in RS) > 0.05*t

# 4x4x4 mesh: full sums, wedge sums, cures
def ibz(L):
    pts = [(i, j, l) for i in range(L//2+1) for j in range(i+1) for l in range(j+1)]
    RA = np.array(RS)
    out = [(k, {tuple(y): R for y, R in zip((RA@np.array(k)) % L, RS)}) for k in pts]
    assert sum(len(st) for _, st in out) == L**3
    return out
def extremes(K, L, E, C, al):
    cl = cut_level(E, N)
    if not cl: return 0.0, 0.0, 0.0
    A = pmat(K, L, C[:, 0], C[:, cl[0]:cl[1]])[al]
    ev = np.linalg.eigvalsh(np.outer(A, A.conj())/(E[cl[0]] - E[0])**3)
    mm = N - cl[0]
    return ev[:mm].sum(), ev[-mm:].sum(), ev.sum()
mesh = [solve(k, L) for k in itertools.product(range(L), repeat=3)]
gap = min(z[1][1] for z in mesh) - max(z[1][0] for z in mesh)
assert gap > 0.02
print("gap on 4^3 mesh %.5f Ha = %.4f eV; 16 pi t/(Omega 64) = %.5f" % (gap, gap*EV, PRE*t/64))
def epsfull(n, mode):
    return np.eye(3) + PRE/64*sum(T(Kk, L, Ek, rotate(Ek, Ck), n, mode) for Kk, Ek, Ck in mesh)
sharp = [epsfull(N, "sharp") for _ in range(12)]
frac, ext, allb = epsfull(N, "frac"), epsfull(N, "ext"), epsfull(999, "sharp")
for M in (frac, ext, allb):
    assert abs(M - M[0, 0]*np.eye(3)).max() < 1e-7
assert abs(epsfull(N, "frac") - frac).max() < 1e-8 and abs(epsfull(N, "ext") - ext).max() < 1e-8
assert np.ptp([M[0, 0] for M in sharp]) > 1e-3
assert max(abs(np.trace(M)/3 - frac[0, 0]) for M in sharp) < 1e-8
ex = np.array([extremes(Kk, L, Ek, Ck, 0) for Kk, Ek, Ck in mesh]).sum(0)*PRE/64
lo, hi = ext[0, 0] - ex[2] + ex[0], ext[0, 0] - ex[2] + ex[1]
assert all(lo - 1e-9 <= M[0, 0] <= hi + 1e-9 for M in sharp)
wedge = [(k, st, solve(k, L)) for k, st in ibz(L)]
sym, unf = [], []
for _ in range(2):
    Ts = [(st, T(Kk, L, Ek, rotate(Ek, Ck), N)) for k, st, (Kk, Ek, Ck) in wedge]
    sym.append(np.eye(3) + PRE/64*sum(len(st)/48*sum(R@X@R.T for R in RS) for st, X in Ts))
    unf.append(np.eye(3) + PRE/64*sum(sum(R@X@R.T for R in st.values()) for st, X in Ts))
assert max(abs(M - frac).max() for M in sym) < 1e-8
assert abs(unf[0] - unf[1]).max() > 1e-3
for k, st, (Kk, Ek, Ck) in wedge:
    cl = cut_level(Ek, N)
    if cl:
        Cc = Ck[:, cl[0]:cl[1]]
        assert abs(charnorm([Cc.T@uop(R, Kk, Kk)@Cc for R in little(k, L)]) - 1) < 1e-8
        print("cut at k=%s b/4, star %d, d=%d, m=%d" % (str(k), len(st), cl[1]-cl[0], N-cl[0]))
show("eps sharp, rotation 1", sharp[0]); show("eps sharp, rotation 2", sharp[1])
show("eps wedge, coset unfolding 1", unf[0]); show("eps wedge, coset unfolding 2", unf[1])
print("eps symmetrized wedge %.5f, weight m/d %.5f, tr/3 sharp %.5f"
      % (sym[0][0, 0], frac[0, 0], np.trace(sharp[0])/3))
print("eps completed multiplets %.5f, all bands %.5f" % (ext[0, 0], allb[0, 0]))
print("eps_xx range over all rotations: %.5f to %.5f" % (lo, hi))

# width of the ambiguity against mesh size
wid = {}
for Lm in (4, 8, 16, 32):
    w, ncut = 0.0, 0
    for k, st in ibz(Lm):
        Kk, Ek, Ck = solve(k, Lm)
        if cut_level(Ek, N):
            ncut += len(st)
            for al in range(3):
                z = extremes(Kk, Lm, Ek, Ck, al)
                w += len(st)/3*(z[1] - z[0])
    wid[Lm] = w*PRE/Lm**3
    print("L=%d: cut points %d of %d, width %.6f, width*L^2 %.4f" % (Lm, ncut, Lm**3, wid[Lm], wid[Lm]*Lm**2))
assert abs(wid[4] - (hi - lo)) < 1e-8
slope = np.log2(wid[32]/wid[16])
assert abs(slope + 2) < 0.35     # end points and band crossings give O(1/L) corrections
print("log-slope of width, L=16 to 32: %.3f" % slope)

# finite q: averaging over the group of q does not remove the dependence
Km, Em, Cm = solve(-q, L)
phi = mapping(Km + q, K)@Cm[:, 0]
Uq = [U for R, U in zip(RS, US) if (R@q == q).all()]
assert len(Uq) == 8 and abs(charnorm([C3.T@U@C3 for U in Uq]) - 2) < 1e-9
full = phi@P@phi
ws = []
for _ in range(3):
    S = (C3@haar(3))[:, :m]
    Pm = S@S.conj().T
    w1, w2 = (phi@Pm@phi).real, (phi@(sum(U@Pm@U.T for U in Uq)/8)@phi).real
    assert abs(w1 - w2) < 1e-10
    ws.append(w2/full)
assert np.ptp(ws) > 0.02
print("q=b/4 x: <phi|P|phi> = %.6f; C4v-averaged share kept:" % full, " ".join("%.4f" % v for v in ws))
print("every check passed")
```

It prints:

```
a=6.0 bohr V0=2.0 Ha sigma=1.5 bohr Ecut=5.0 Ha Omega=216.0 bohr^3
16 pi/Omega = 0.232711 bohr^-3, b = 1.047198 bohr^-1
V(000), V(100), V(110) = -0.49218 -0.14333 -0.04174 Ha
plane waves at Gamma: 123
Gamma levels (Ha, dim): -0.85623(1) -0.15263(3) -0.12326(1) 0.06163(2) 0.50060(3)
T1u = bands 2-4, Ec-Ev = 0.70360 Ha = 19.1460 eV
T1u character norm 1.000000, commutant dimension 1
|<x|p_x|v>|^2 = 0.234204 bohr^-2, t = 0.67238 bohr^-2 Ha^-3
m=1: max_R ||U Pm U+ - Pm|| = 0.9995
m=2: max_R ||U Pm U+ - Pm|| = 0.9999
T/t u=(1,2,2)/3 xx yy zz xy xz yz = 0.11111 0.44444 0.44444 0.22222 0.22222 0.44444
T/t u=(1,i,0)/sqrt2 xx yy zz xy xz yz = 0.50000 0.50000 0.00000 0.00000 0.00000 0.00000
T/t singlet, k=0.001 b*(1, 0, 0), band 2 xx yy zz xy xz yz = 0.99974 0.00000 0.00000 -0.00000 -0.00000 0.00000
T/t singlet, k=0.001 b*(1, 1, 1), band 2 xx yy zz xy xz yz = 0.33307 0.33307 0.33307 0.33307 0.33307 0.33307
truncation N = 3 bands, m = 2 of d = 3 at Gamma
eigh, 4 basis orderings, T_xx/t = 0.4832 1.0000 0.5028 1.0000
empty lattice shell: character norm 3.0000, commutant 3
  averaged P2 eigenvalues: 0.2764 0.2764 0.2764 0.3427 0.3427 0.4853
chi0(q=b/4): sum -1.935848e-03, supercell -1.935850e-03 bohr^-3 Ha^-1
small-q head / momentum formula = 1.00025
gap on 4^3 mesh 0.44203 Ha = 12.0283 eV; 16 pi t/(Omega 64) = 0.00244
cut at k=(0, 0, 0) b/4, star 1, d=3, m=2
cut at k=(1, 0, 0) b/4, star 6, d=2, m=1
cut at k=(1, 1, 1) b/4, star 8, d=2, m=1
cut at k=(2, 0, 0) b/4, star 3, d=2, m=1
cut at k=(2, 2, 2) b/4, star 1, d=3, m=2
eps sharp, rotation 1 xx yy zz xy xz yz = 1.26645 1.27759 1.28190 -0.00319 0.00486 -0.00061
eps sharp, rotation 2 xx yy zz xy xz yz = 1.28262 1.27517 1.26816 0.00097 0.00202 -0.00306
eps wedge, coset unfolding 1 xx yy zz xy xz yz = 1.26690 1.28522 1.27382 0.00103 -0.00173 -0.00098
eps wedge, coset unfolding 2 xx yy zz xy xz yz = 1.28058 1.26326 1.28210 -0.00344 -0.00043 -0.00075
eps symmetrized wedge 1.27531, weight m/d 1.27531, tr/3 sharp 1.27531
eps completed multiplets 1.29908, all bands 1.35460
eps_xx range over all rotations: 1.24787 to 1.29908
L=4: cut points 19 of 64, width 0.051214, width*L^2 0.8194
L=8: cut points 47 of 512, width 0.015692, width*L^2 1.0043
L=16: cut points 103 of 4096, width 0.004287, width*L^2 1.0974
L=32: cut points 215 of 32768, width 0.001117, width*L^2 1.1440
log-slope of width, L=16 to 32: -1.940
q=b/4 x: <phi|P|phi> = 0.035897; C4v-averaged share kept: 0.2945 0.9311 0.8636
every check passed
```
